# Why a compound layer grows faster between saturated neighbours

A growth constant measured on one diffusion couple can badly mispredict another couple containing the same compound. Take AuSn2, grown as a single layer between blocks of AuSn and AuSn4. If its growth constant is carried over to a gold–tin joint, where AuSn and AuSn4 grow beside it, the example below overestimates the AuSn2 thickness by a factor of about four. The reverse error is larger: if the thickness in the joint is read with the single-layer formula, the diffusivity comes out about fifteen times too small. Nothing need have changed inside AuSn2. What differs is what its neighbours do with the atoms.

## The flux through a narrow compound

Let $N$ be the mole fraction of B in a binary A–B system, increasing from left to right. The phases are numbered $0,1,\dots,n+1$: numbers $1$ to $n$ are growing compounds, and $0$ and $n+1$ are the end members. Compound $i$ has composition $N_i$, thickness $x_i$ and molar volume $V_i$ per mole of atoms. Growth is planar and limited by diffusion, and the interfaces are in local equilibrium.

Because molar volumes differ, it is convenient to count atoms instead of length, $\xi_i=x_i/V_i$, and to measure fluxes in the frame with no net flow of atoms. The B flux towards the left is then

$$j=\frac{\tilde D}{V}\frac{\partial N}{\partial x},$$

with $\tilde D$ the interdiffusion coefficient. If the homogeneity range of a compound is narrow compared with the composition steps to its neighbours, the layer can store little B, and to leading order $j$ is uniform across it. Integrating over the thickness gives

$$j_i x_i=\frac{1}{V_i}\int\tilde D\,dN=\frac{D_i}{V_i},\qquad j_i=\frac{D_i}{V_i x_i}. \tag{1}$$

Here $D_i$ is the integrated diffusivity. It is held fixed when couples are compared, so at equal thickness the flux through compound $i$ is the same in each of them.

## What the neighbours take

Write $\Delta_i=N_{i+1}-N_i$, and let $u_i$ be the velocity of interface $i|i+1$ to the right, in atoms per area and time. As this interface advances, phase $i+1$ turns into phase $i$ and releases $\Delta_i$ of B per atom converted. The released B is the difference between what leaves to the left and what arrives from the right:

$$\Delta_i u_i=j_i-j_{i+1}. \tag{2}$$

The layer grows by the difference of its two interface velocities, $d\xi_i/dt=u_i-u_{i-1}$. Inserting (2) at both interfaces and collecting the terms in $j_i$ gives

$$\frac{d\xi_i}{dt}=j_i\left(\frac1{\Delta_{i-1}}+\frac1{\Delta_i}\right)-\frac{j_{i-1}}{\Delta_{i-1}}-\frac{j_{i+1}}{\Delta_i}. \tag{3}$$

The first term is gross formation of the compound at its two interfaces. The other two are its consumption by the neighbours, which grow at those same interfaces.

A neighbour is saturated when it is uniform at the composition that coexists with compound $i$. It then has no gradient and carries no flux, so both consumption terms vanish. With $S_i=1/\Delta_{i-1}+1/\Delta_i$, equations (1) and (3) give

$$\frac1{V_i}\frac{dx_i}{dt}=\frac{D_iS_i}{V_i x_i}\quad\Rightarrow\quad x_i^2=2D_iS_i\,t \tag{4}$$

for a layer starting from zero thickness. The molar volume has cancelled.

Between pure end members the neighbours also grow, and $j_{i-1}$ or $j_{i+1}$, or both, are positive. At every thickness the net rate is then below that of the saturated couple, so a layer starting from zero stays thinner. This is the direct reason for the difference: the compound is produced equally fast at equal thickness, but the neighbours convert part of it.

## Where the flux goes

Equation (3) shows the cause but not the size, because the neighbours' fluxes depend on their own thicknesses. The balances can be inverted to show what each flux has to build. Let $N_L$ and $N_R$ be the compositions of the end members, and define

$$G_{im}=\frac{(N_{\min}-N_L)(N_R-N_{\max})}{N_R-N_L}, \tag{5}$$

where $N_{\min}$ and $N_{\max}$ are the smaller and larger of $N_i$ and $N_m$. For fixed $i$, $G_{im}$ is a tent in $N_m$: zero at both ends, with its peak at $m=i$. Multiply each growth rate by $G_{im}$ and sum. Since $G_{i0}=G_{i,n+1}=0$, the terms can be regrouped by interface:

$$\sum_{m=1}^{n}G_{im}(u_m-u_{m-1})=\sum_{m=0}^{n}u_m\,(G_{im}-G_{i,m+1}).$$

Put $a=N_i-N_L$ and $b=N_R-N_i$. The tent rises with slope $b/(a+b)$ to the left of $N_i$ and falls with slope $a/(a+b)$ to the right, so the bracket equals $-\Delta_m b/(a+b)$ for $m<i$ and $+\Delta_m a/(a+b)$ for $m\ge i$. Replacing $\Delta_mu_m$ by (2), each sum of flux differences collapses to its end terms:

$$\sum_m G_{im}\frac{d\xi_m}{dt}=-\frac{b}{a+b}(j_0-j_i)+\frac{a}{a+b}(j_i-j_{n+1}).$$

The end members carry no flux, $j_0=j_{n+1}=0$, and therefore

$$j_i=\sum_{m=1}^{n}G_{im}\frac{d\xi_m}{dt}. \tag{6}$$

Each $G_{im}$ is a toll: the B that must cross layer $i$ per atom added to compound $m$. All tolls are positive, so every growing compound claims part of the flux through every other.

## Growth constants and their order

Try parabolic growth, $x_i=k_i\sqrt t$, and set $\kappa_i=k_i/V_i$. Then $d\xi_m/dt=\kappa_m/(2\sqrt t)$, while (1) gives $j_i=D_i/(V_i^2\kappa_i\sqrt t)$. Equation (6) becomes

$$\kappa_i\sum_mG_{im}\kappa_m=\frac{2D_i}{V_i^2}. \tag{7}$$

These equations have one positive solution. They are the conditions for a stationary point of

$$F=\tfrac14\sum_{i,m}\kappa_iG_{im}\kappa_m-\sum_i\frac{D_i}{V_i^2}\ln\kappa_i .$$

The matrix $G$ is the inverse of the matrix in (3) that turns fluxes into growth rates. That matrix is symmetric, and its quadratic form is

$$\sum_i j_i(u_i-u_{i-1})=\sum_{m=0}^{n}u_m(j_m-j_{m+1})=\sum_{m=0}^{n}\frac{(j_m-j_{m+1})^2}{\Delta_m},$$

which is positive unless all fluxes vanish. So $G$ is positive definite, $F$ is strictly convex, and it rises without limit when any $\kappa_i$ tends to zero or infinity. It has a single minimum.

If compound $i$ grew alone between the same end members, (7) would have one term and give $k_i^2=2D_i/G_{ii}$. With growing neighbours the remaining terms are positive, so $k_i^2<2D_i/G_{ii}$. From (5), $1/G_{ii}=1/a+1/b$, which increases as the end compositions move closer to $N_i$. In the saturated couple $a$ and $b$ shrink to $\Delta_{i-1}$ and $\Delta_i$, and $1/G_{ii}$ becomes $S_i$. Hence, when there is at least one neighbouring compound,

$$k_i^{\text{neighbours grow}}<k_i^{\text{alone, pure ends}}<k_i^{\text{saturated}}. \tag{8}$$

Let $\phi_i=G_{ii}\kappa_i/\sum_mG_{im}\kappa_m$ be the share of the flux through layer $i$ that builds layer $i$ itself. Equation (7) then reads $k_i^2=2D_i\phi_i/G_{ii}$, and dividing by the saturated result gives

$$\left(\frac{k_i^{\text{neighbours grow}}}{k_i^{\text{saturated}}}\right)^2=\frac{G_{ii}^{\text{saturated}}}{G_{ii}^{\text{pure}}}\;\phi_i. \tag{9}$$

The first factor says that building the compound from distant compositions needs more transport per atom of product. The second says that the transport is shared. Together they restate the consumption in (3); they are not further losses to be added to it.

## How large: AuSn2

The compositions of AuSn, AuSn2 and AuSn4 are $N=1/2$, $2/3$ and $4/5$ in tin. Take integrated diffusivities of 0.20, 0.10 and 0.40 µm²/h, molar volumes of 13, 14 and 15 cm³ per mole of atoms, and 100 h at 430 K. The value for AuSn2 corresponds to $2.8\times10^{-17}$ m²/s.

Between saturated AuSn and AuSn4 the composition steps are $1/6$ and $2/15$, so $S=6+7.5=13.5$ and

$$x=\sqrt{2(0.10)(13.5)(100)}=16.4\ \text{µm}.$$

Alone between pure gold and tin, $1/G_{ii}=3/2+3=4.5$, and the thickness is $\sqrt{2(0.10)(4.5)(100)}=9.5$ µm.

With all three compounds growing, (7) is a set of three coupled equations. It was solved numerically by treating each equation in turn as a quadratic for its own $\kappa_i$ until the values settled. The thicknesses are 9.0 µm of AuSn, 4.2 µm of AuSn2 and 17.8 µm of AuSn4. AuSn2 is thinner than in the saturated couple by a factor of 3.9, although the whole reaction zone, at 31 µm, is thicker. The statement concerns one compound, not the total reaction.

The rates at 100 h show how this comes about. They are expressed as thickness of AuSn2:

- Gross formation is $0.10\times13.5/4.20=0.32$ µm/h.
- Growth of AuSn consumes 0.144 µm/h, and growth of AuSn4 consumes 0.157 µm/h.
- The net rate is 0.021 µm/h.

A saturated couple with the same 4.2 µm of AuSn2 would grow at the full 0.32 µm/h. In the joint, AuSn2 is mostly an intermediate product.

In terms of (9), the toll rises threefold, from 0.074 to 0.222, so the first factor is $1/3$. Of the flux through AuSn2, 34% serves AuSn, 47% serves AuSn4, and about 20% serves AuSn2. The squared ratio of growth constants is $0.333\times0.196=0.065$, whose root is 0.26.

## Two limits

Suppose the neighbours become poor conductors. Since (7) implies $\kappa_m^2<2D_m/(V_m^2G_{mm})$, their thicknesses tend to zero, and $\phi_i$ tends to one. One might expect the saturated result to return, but the first factor in (9) remains. Reducing both neighbours' diffusivities by $10^8$ gives a growth constant for AuSn2 of 0.949 µm/h$^{1/2}$, the lone-layer value, against 1.643 for saturated neighbours. Thin neighbours still pass flux: by (6), $j_m$ tends to $G_{mi}\,d\xi_i/dt$, not to zero. A neighbour too thin to see is therefore not the same as a saturated one.

In the opposite limit one neighbour $m$ becomes a very good conductor. The other $\kappa$ values stay bounded, so (7) for compound $m$ forces $\kappa_m$ to grow without limit. The equation for compound $i$ then gives $\kappa_i<2D_i/(V_i^2G_{im}\kappa_m)$, which tends to zero. A compound can thus be nearly absent from a joint without being a poor conductor itself.

## How far the model serves a real joint

The diffusivities are round choices, meant to place the layers in the rough regime of tens of micrometres after hundreds of hours; they are not measured values. The molar volumes are rough too. The order in (8) does not depend on these choices, but the factor of 3.9 does.

Several omissions can be sized:

- **Gold dissolving in tin.** For a diffusivity of $10^{-12}$ m²/s and a solubility of $10^{-3}$, both rough, a thick tin block draws a flux proportional to $t^{-1/2}$. Entering it as $j_{n+1}$ in (2), with 16 cm³/mol for tin, lowers AuSn2 in the joint from 4.20 to 4.04 µm.
- **Au5Sn.** Adding this compound with 0.01 µm²/h and 11 cm³ per mole of atoms gives 4.15 µm.
- **Tin entering gold.** A rough lattice diffusivity, with prefactor $4\times10^{-6}$ m²/s and activation energy 1.5 eV, gives a penetration $\sqrt{Dt}$ of about 2 nm. Grain boundaries are not included.
- **Interface barriers.** Let each layer have an extra resistance equal to 0.2 µm of itself, so that $x_i$ in (1) becomes $x_i+0.2$ µm. Integrating (3) numerically for the joint, from the parabolic thicknesses at 1 h, gives 4.0 µm of AuSn2. The saturated couple, started from zero, gives 16.2 µm.

Equal barriers do not reverse the comparison with the saturated couple, because the consumption terms in (3) remain. They can, however, suppress a thin layer for a time: a barrier caps the flux through it, and its gross formation may then fall below its consumption. With fixed barriers, the layer appears once its neighbours have thickened and draw less flux.

The assumption of equal diffusivity can also fail. Grain boundaries can carry much of the flux, and grain size may differ between couples. If all diffusivities in both couples change by the same factor $f(t)$, time is replaced by $\int f\,dt$ and the ratio of thicknesses is unchanged. A change confined to the saturated couple does alter it: there, the AuSn2 diffusivity would have to be about 15 times lower to cancel the advantage.

## What to do about it

**Extract diffusivities with all layers included.** Multiplying (7) by $V_i^2/2$ and inserting $\kappa_i=x_i/(V_i\sqrt t)$ gives

$$D_i=\frac{V_ix_i}{2t}\sum_mG_{im}\frac{x_m}{V_m}. \tag{10}$$

This holds for parabolic growth from negligible initial thickness, with end members that carry no flux. If gold dissolves in a thick tin block as sized above, growth is still parabolic, but (10) returns 0.092 instead of 0.10 µm²/h for AuSn2 and 0.36 instead of 0.40 µm²/h for AuSn4. Without such losses it is exact. For AuSn2 in the joint it returns 0.10 µm²/h. Formula (4), applied to the same 4.2 µm, gives $4.20^2/(2\times13.5\times100)=0.0065$ µm²/h.

**Make the neighbour blocks thick enough.** In the saturated couple, AuSn supplies $6/13.5=44\%$ of the atoms in the new layer and AuSn4 supplies 56%. Growing 16.4 µm of AuSn2 therefore uses up about 6.8 µm of AuSn and 9.8 µm of AuSn4. Once either block is exhausted, (4) no longer applies. The blocks must also be saturated. A thick block $m$ that starts at the far edge of a homogeneity range $w$ draws a flux of about $\sqrt{D_m w/\pi t}/V_m$, which falls only as $\sqrt w$. With both blocks in that state, AuSn2 reaches 15.15 µm for $w=0.001$ and 13.65 µm for $w=0.005$ instead of 16.4 µm.

**Expect a change of rate when an end member runs out.** Suppose the tin in the joint is used up at 100 h, with gold left over and no other source of tin. AuSn4 then levels out and stops carrying flux, so its consumption term disappears from (3). If its homogeneity range is so narrow that this happens before the layers thicken noticeably, the growth rate of AuSn2 rises from 0.021 to $0.32-0.14=0.18$ µm/h, more than eightfold, at unchanged temperature and diffusivity. Slower levelling gives a smaller rise: the peak rate is about 8.4 times the earlier one for an AuSn4 range of $10^{-4}$ in mole fraction, 7.8 times for $10^{-3}$ and 5.8 times for $10^{-2}$. An extrapolation from the earlier parabolic stage would miss this.

Numbers in the example were calculated in double precision.
